# The Chan–Nørskov capacitor correction for charge transfer at constant potential: a numerical check

```python
"""
Capacitor correction for charge transfer in a finite electrochemical cell.
Result under test:
  dE(constant Phi1) = dE_cell + (q2 - q1) * (Phi2 - Phi1) / 2
q    : ion charge per cell in units of e (= excess electrons on the metal)
Phi  : work function in eV, measured outside the ion plane
dE   : energy of one charge-transfer event in eV
Constant potential is defined as one event among N cells, N -> infinity.
The field energies come from a finite-difference Poisson solver.
Lengths are in nm, potentials in V, charges in e, energies in eV.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad
from scipy.linalg import solve_banded

E_OVER_EPS0 = const.e / const.epsilon_0 * 1e9      # V nm
KT = const.k * 298.15 / const.e                    # eV

# Model parameters (rough values for proton discharge on copper)
side, distance, eps_r = 1.02, 0.30, 6.0
phi_zero = 4.6
she_level = 4.44                                   # rough absolute level, eV
area = np.sqrt(3) / 2 * side**2
q_initial, q_ts, q_final = 1.0, 0.6, 0.0
chem_ts, chem_final = 1.10, 0.30

# One-dimensional Poisson solver: metal surface at z = 0, no field far out
step, n_nodes = 0.0025, 240
z = step * np.arange(1, n_nodes + 1)
ion_node = int(round(distance / step)) - 1
uniform = np.full(n_nodes, eps_r)
layered = np.where(z - step / 2 < 0.1, 3.0, 9.0)


def solve_layer(charges, cell_area, eps):
    """Return field energy (eV) and outer potential (V) above the metal."""
    link = eps / step
    outer_link = np.append(link[1:], 0.0)
    bands = np.zeros((3, n_nodes))
    bands[0, 1:] = -link[1:]
    bands[1] = link + outer_link
    bands[2, :-1] = -link[1:]
    potential = solve_banded((1, 1), bands,
                             charges / cell_area * E_OVER_EPS0)
    return 0.5 * charges @ potential, potential[-1]


def ion_sheet(charge):
    charges = np.zeros(n_nodes)
    charges[ion_node] = charge
    return charges


def event(q_start, dq, cells, eps=uniform):
    """Field-energy change and work-function change, one event in N cells."""
    u_a, v_a = solve_layer(ion_sheet(cells * q_start), cells * area, eps)
    u_b, v_b = solve_layer(ion_sheet(cells * q_start + dq),
                           cells * area, eps)
    return u_b - u_a, -(v_b - v_a)


MANY = 10000
# The correction against the large-cell limit, for two dielectric profiles
for profile in (uniform, layered):
    for q_a, q_b in ((1.0, 0.0), (1.0, 0.6), (0.3, 0.9)):
        dq = q_b - q_a
        cell_energy, dphi = event(q_a, dq, 1, profile)
        limit = event(q_a, dq, MANY, profile)[0]
        # remaining 1/N term is below 1e-4 eV
        assert abs(cell_energy + dq * dphi / 2 - limit) < 1.5e-4
        # uncorrected cell energy belongs to the mean work function
        middle = event((q_a + q_b) / 2, dq, MANY, profile)[0]
        assert abs(cell_energy - middle) < 1.5e-4

# Capacitance from the solver against the parallel-plate expression
inverse_c = solve_layer(ion_sheet(1.0), area, uniform)[1]
assert abs(inverse_c - E_OVER_EPS0 * distance / (eps_r * area)) < 1e-8
cap_per_area = const.e / inverse_c / (area * 1e-14) * 1e6   # uF/cm2

# Worked example
phi_1 = phi_zero - solve_layer(ion_sheet(q_initial), area, uniform)[1]
results = {}
for name, q_end, chem in (("barrier", q_ts, chem_ts),
                          ("reaction", q_final, chem_final)):
    dq = q_end - q_initial
    field, dphi = event(q_initial, dq, 1)
    raw = chem + field
    correction = dq * dphi / 2
    results[name] = (phi_1 + dphi, raw, correction, raw + correction)
    direct = chem + event(q_initial, dq, MANY)[0]
    assert abs(direct - results[name][3]) < 1.5e-4

dq_full = q_final - q_initial
series = []
for cells in (1, 2, 4, 9):
    field, dphi = event(q_initial, dq_full, cells)
    raw = chem_final + field
    series.append((cells, raw, dphi, raw + dq_full * dphi / 2))
    assert abs(series[-1][3] - results["reaction"][3]) < 1e-7

# Charge-dependent capacitance: Phi = Phi0 - (q + b q^2)/C
bend = 0.2


def phi_bent(q):
    return phi_zero - (q + bend * q**2) * inverse_c


def charging_work(q_a, q_b):
    return quad(lambda q: phi_zero - phi_bent(q), q_a, q_b,
                epsabs=1e-14, epsrel=1e-12)[0]


big = 100000
bent_limit = big * charging_work(q_initial, q_initial + dq_full / big)
bent_exact = bent_limit - charging_work(q_initial, q_final)
bent_integral = quad(lambda q: phi_bent(q) - phi_bent(q_initial),
                     q_initial, q_final)[0]
bent_half = dq_full * (phi_bent(q_final) - phi_bent(q_initial)) / 2
bent_error = bent_exact - bent_half
assert abs(bent_exact - bent_integral) < 3e-5
assert abs(bent_error - bend * dq_full**3 * inverse_c / 6) < 3e-5

# Adsorbate dipole created by the step: shifts Phi by +delta
delta_target, inner, outer = 0.10, 19, 39
dipole = np.zeros(n_nodes)
dipole[inner], dipole[outer] = 1.0, -1.0
dipole *= delta_target / -solve_layer(dipole, area, uniform)[1]
u_dipole, v_dipole = solve_layer(dipole, area, uniform)
delta = -v_dipole


def dipole_event(cells):
    u_a, v_a = solve_layer(ion_sheet(cells * q_initial),
                           cells * area, uniform)
    u_b, v_b = solve_layer(ion_sheet(cells * q_initial + dq_full) + dipole,
                           cells * area, uniform)
    return u_b - u_a, v_a - v_b


dip_cell, dip_dphi = dipole_event(1)
dip_error = dipole_event(MANY)[0] - dip_cell - dq_full * dip_dphi / 2
assert abs(dip_error - (dq_full * delta / 2 - u_dipole)) < 2e-4

# Ion layer of finite thickness
width = 0.05
profile = np.exp(-(z - distance)**2 / (2 * width**2))
profile /= profile.sum()
u_thick, v_thick = solve_layer(profile, area, uniform)
thick_ratio = u_thick / (v_thick / 2)
assert abs(thick_ratio - (1 - width / (np.sqrt(np.pi) * distance))) < 2e-3

# Point ions with metal images on a hexagonal lattice
k_coul = E_OVER_EPS0 / (4 * np.pi * eps_r)         # eV nm


def pair(r):
    return k_coul * (1 / r - 1 / np.sqrt(r**2 + 4 * distance**2))


mean_pair = quad(lambda r: 2 * np.pi * r * pair(r), 0, 50, limit=200)[0]
mean_pair += 2 * np.pi * k_coul * (np.sqrt(2500 + 4 * distance**2) - 50)
assert abs(mean_pair / area - inverse_c) < 1e-6

idx = np.arange(-55, 56)
grid_i, grid_j = np.meshgrid(idx, idx, indexing="ij")


def lattice_sum(scale, shift=(0, 0)):
    """Interaction of one ion with a superlattice of ions, no self term."""
    i, j = scale * grid_i + shift[0], scale * grid_j + shift[1]
    r = side * np.sqrt(i**2 + i * j + j**2)
    cut = 40 * scale * side
    near = pair(r[(r > 1e-9) & (r < cut)]).sum()
    tail = np.sqrt(cut**2 + 4 * distance**2) - cut
    return near + 2 * np.pi * k_coul * tail / (scale**2 * area)


def supercell_removal(n):
    """Interaction-energy change on removing one ion from an n x n cell."""
    sites = [(i, j) for i in range(n) for j in range(n)]
    table = {(i, j): lattice_sum(n, (i, j))
             for i in range(-n + 1, n) for j in range(-n + 1, n)}

    def energy(occupied):
        return 0.5 * sum(table[(a[0] - b[0], a[1] - b[1])]
                         for a in occupied for b in occupied)
    return energy(sites[1:]) - energy(sites)


w_point = lattice_sum(1)
removal = {n: supercell_removal(n) for n in (1, 2, 3, 6)}
for n, value in removal.items():
    assert abs(value - (-w_point + lattice_sum(n) / 2)) < 3e-4
assert abs(removal[6] + w_point) < 3e-3            # large-cell limit
point_correction = removal[6] - removal[1]
assert abs(point_correction + w_point / 2) < 3e-3


def smeared_sum(sigma):
    """Same sum for ions spread laterally as Gaussians, reciprocal space."""
    b = 4 * np.pi / (np.sqrt(3) * side)
    m = np.arange(-int(9 / (sigma * b)) - 3, int(9 / (sigma * b)) + 4)
    p, s = np.meshgrid(m, m)
    g = b * np.sqrt(p**2 + p * s + s**2)
    g = g[g > 1e-9]
    total = 4 * np.pi * k_coul * distance + np.sum(
        2 * np.pi * k_coul * (1 - np.exp(-2 * g * distance)) / g
        * np.exp(-(sigma * g)**2))
    self_term = k_coul * quad(
        lambda x: (1 - np.exp(-2 * x * distance / sigma))
        * np.exp(-x**2) / sigma, 0, 9, limit=300)[0]
    return total / area - self_term


assert abs(smeared_sum(0.02) / w_point - 1) < 0.01
assert abs(smeared_sum(3.0) / inverse_c - 1) < 0.02

# Other neglected effects
sigma_si = q_initial * const.e / (area * 1e-18)    # C/m2
field_mv_cm = inverse_c * q_initial / distance * 10
gc_scale = np.sqrt(8 * 78.5 * const.epsilon_0 * const.k * 298.15
                   * 1000 * const.N_A)
diffuse_drop = 2 * KT * np.arcsinh(sigma_si / gc_scale)
thermal_phi = np.sqrt(KT * inverse_c)

print(f"cell side {side:.2f} nm, area {area:.4f} nm2")
print(f"ion distance {distance:.2f} nm, relative permittivity {eps_r:.1f}")
print(f"capacitance per area {cap_per_area:.2f} uF/cm2")
print(f"inverse capacitance per cell {inverse_c:.4f} V per e")
print(f"zero-charge work function {phi_zero:.2f} eV")
print(f"ion charges initial, TS, final {q_initial}, {q_ts}, {q_final} e")
print(f"chemical barrier {chem_ts:.2f} eV, reaction {chem_final:.2f} eV")
print(f"initial work function Phi1 {phi_1:.4f} eV")
print(f"Phi1 on hydrogen scale (level {she_level} eV) "
      f"{phi_1 - she_level:.2f} V")
for name, (phi_2, raw, correction, corrected) in results.items():
    print(f"{name}: work function of end state {phi_2:.4f} eV")
    print(f"{name}: raw cell energy {raw:.4f} eV")
    print(f"{name}: correction {correction:.4f} eV")
    print(f"{name}: energy at constant Phi1 {corrected:.4f} eV")
raw, correction = results["reaction"][1:3]
print(f"reaction energy at constant Phi2 {raw - correction:.4f} eV")
print(f"mean work function, reaction "
      f"{(phi_1 + results['reaction'][0]) / 2:.4f} eV")
print(f"thermal energy at 298.15 K {KT:.5f} eV")
print(f"rate factor from barrier correction "
      f"{np.exp(-results['barrier'][2] / KT):.1f}")
for cells, raw, dphi, corrected in series:
    print(f"N={cells}: raw {raw:.4f} eV, dPhi {dphi:.4f} eV, "
          f"corrected {corrected:.4f} eV")
print("Neglected effects, full discharge:")
print(f"capacitance bend b={bend}: exact minus formula {bent_error:.4f} eV")
print(f"dipole shift {delta:.2f} eV: exact minus formula {dip_error:.4f} eV")
print(f"  of which dq*delta/2 {dq_full * delta / 2:.4f} eV, "
      f"dipole-layer energy {u_dipole:.4f} eV")
print(f"ion layer width {width} nm: true/formula correction "
      f"{thick_ratio:.3f}")
print(f"surface charge {sigma_si * 100:.2f} uC/cm2")
print(f"field in layer {field_mv_cm:.1f} MV/cm")
print(f"diffuse-layer drop, 1 mol/L {diffuse_drop:.3f} V")
print(f"thermal spread of potential, one cell {thermal_phi:.3f} V")
print(f"point ions: lattice sum W {w_point:.4f} eV, "
      f"area average {mean_pair / area:.4f} eV")
print(f"point ions: true correction {-w_point / 2:.4f} eV")
print(f"point ions: true minus formula "
      f"{-w_point / 2 + inverse_c / 2:.4f} eV")
for n in (1, 2, 3, 6):
    print(f"{n}x{n} cells: size error point {lattice_sum(n) / 2:.4f} eV, "
          f"capacitor {inverse_c / (2 * n**2):.4f} eV")
for sigma in (0.1, 0.3, 0.6, 1.0, 3.0):
    print(f"lateral spread {sigma:.1f} nm: true/formula correction "
          f"{smeared_sum(sigma) / inverse_c:.3f}")
print("all good")
```

Running it gives:

```
cell side 1.02 nm, area 0.9010 nm2
ion distance 0.30 nm, relative permittivity 6.0
capacitance per area 17.71 uF/cm2
inverse capacitance per cell 1.0042 V per e
zero-charge work function 4.60 eV
ion charges initial, TS, final 1.0, 0.6, 0.0 e
chemical barrier 1.10 eV, reaction 0.30 eV
initial work function Phi1 3.5958 eV
Phi1 on hydrogen scale (level 4.44 eV) -0.84 V
barrier: work function of end state 3.9975 eV
barrier: raw cell energy 0.7787 eV
barrier: correction -0.0803 eV
barrier: energy at constant Phi1 0.6983 eV
reaction: work function of end state 4.6000 eV
reaction: raw cell energy -0.2021 eV
reaction: correction -0.5021 eV
reaction: energy at constant Phi1 -0.7042 eV
reaction energy at constant Phi2 0.3000 eV
mean work function, reaction 4.0979 eV
thermal energy at 298.15 K 0.02569 eV
rate factor from barrier correction 22.8
N=1: raw -0.2021 eV, dPhi 1.0042 eV, corrected -0.7042 eV
N=2: raw -0.4531 eV, dPhi 0.5021 eV, corrected -0.7042 eV
N=4: raw -0.5786 eV, dPhi 0.2510 eV, corrected -0.7042 eV
N=9: raw -0.6484 eV, dPhi 0.1116 eV, corrected -0.7042 eV
Neglected effects, full discharge:
capacitance bend b=0.2: exact minus formula -0.0335 eV
dipole shift 0.10 eV: exact minus formula -0.0798 eV
  of which dq*delta/2 -0.0500 eV, dipole-layer energy 0.0299 eV
ion layer width 0.05 nm: true/formula correction 0.906
surface charge 17.78 uC/cm2
field in layer 33.5 MV/cm
diffuse-layer drop, 1 mol/L 0.062 V
thermal spread of potential, one cell 0.161 V
point ions: lattice sum W 0.3923 eV, area average 1.0042 eV
point ions: true correction -0.1962 eV
point ions: true minus formula 0.3059 eV
1x1 cells: size error point 0.1962 eV, capacitor 0.5021 eV
2x2 cells: size error point 0.0270 eV, capacitor 0.1255 eV
3x3 cells: size error point 0.0082 eV, capacitor 0.0558 eV
6x6 cells: size error point 0.0010 eV, capacitor 0.0139 eV
lateral spread 0.1 nm: true/formula correction 0.405
lateral spread 0.3 nm: true/formula correction 0.610
lateral spread 0.6 nm: true/formula correction 0.864
lateral spread 1.0 nm: true/formula correction 0.944
lateral spread 3.0 nm: true/formula correction 0.993
all good
```
